# Asymptotes of the BSIM effective gate overdrive

I want the two limits of the smoothing function that BSIM uses for the gate overdrive of an nMOS transistor, with error bounds, and the subthreshold swing that follows. I first work out what charge each limit should represent, then take the limits of the function itself.

## Premises and conventions

- The body is uniformly doped p-type silicon with acceptor density $N$ and permittivity $\varepsilon$. It is tied to the source, and the drain bias is small enough that the electron quasi-Fermi level is that of the source.
- The surface potential $\psi$ is measured from the neutral body and is positive in depletion. In the depletion layer all acceptors are ionised and mobile carriers do not contribute to the field.
- Electrons obey Boltzmann statistics, with $v_t=k_BT/q$ and $q>0$.
- $\phi_s$ is the surface potential at which the surface electron density equals $N$. The threshold voltage $V_{th}$ is the gate voltage at $\psi=\phi_s$, and $x=V_{gs}-V_{th}$.
- $C_{ox}$ is the oxide capacitance per area, and $Q$ is the magnitude of the electron charge per area.
- The depletion capacitance per area and the slope factor are

$$C_{dep}=\sqrt{\frac{q\varepsilon N}{2\phi_s}},\qquad n=1+\frac{C_{dep}}{C_{ox}} .$$

The function under study is

$$V_{gsteff}(x)=\frac{2nv_t\ln\!\left[1+e^{x/(2nv_t)}\right]}{1+2n\,\dfrac{C_{ox}}{C_{dep}}\,e^{-(x-2V_{off})/(2nv_t)}} .$$

$V_{off}$ is an offset voltage of the model. I hold $n$, $C_{dep}$, $V_{off}$, $V_{th}$ and $T$ fixed while $V_{gs}$ varies, so the limits $x\to\pm\infty$ are limits of this function at fixed parameters.

## The charge each limit should represent

**Weak inversion.** The depletion layer has width $W=\sqrt{2\varepsilon\psi/(qN)}$ and potential $\psi(1-z/W)^2$ at depth $z$. The surface field is therefore

$$\mathcal E=\frac{2\psi}{W}=\sqrt{\frac{2qN\psi}{\varepsilon}} .$$

The electron density is highest at the surface and falls by a factor of about $e$ over the depth $z=v_t/\mathcal E$, where the potential has dropped by about $v_t$. At this depth the quadratic term of the potential is $\psi z^2/W^2=v_t^2/(4\psi)$, which is smaller than the linear term $v_t$ by the factor $v_t/(4\psi)$. For $v_t\ll4\psi$ I keep the linear term and extend the integral to infinity:

$$Q=qN e^{(\psi-\phi_s)/v_t}\int_0^\infty e^{-\mathcal E z/v_t}\,dz
=\frac{qNv_t}{\mathcal E}\,e^{(\psi-\phi_s)/v_t}
=v_t\sqrt{\frac{q\varepsilon N}{2\psi}}\;e^{(\psi-\phi_s)/v_t}.$$

Near $\psi=\phi_s$ I set $\psi=\phi_s$ in the square root, which makes it $C_{dep}$.

The gate voltage, with flat-band voltage $V_{FB}$ and with $Q$ left out of the charge balance, is

$$V_{gs}=V_{FB}+\psi+\frac{\sqrt{2q\varepsilon N\psi}}{C_{ox}},\qquad
\frac{dV_{gs}}{d\psi}=1+\frac{1}{C_{ox}}\sqrt{\frac{q\varepsilon N}{2\psi}} .$$

At $\psi=\phi_s$ this derivative is $n$. To first order $\psi-\phi_s=x/n$, and so

$$\frac{Q}{C_{ox}}=\frac{C_{dep}}{C_{ox}}\,v_t\,e^{x/(nv_t)} .$$

**Strong inversion.** Here I take $\psi$ as pinned at $\phi_s$. The depletion charge then stays at its threshold value, and every further increment of gate voltage falls across the oxide. Gauss's law gives $Q=C_{ox}x$, hence $Q/C_{ox}=x$.

A function that stands for $Q/C_{ox}$ should thus go to an exponential of slope $1/(nv_t)$ on one side and to $x$ on the other.

## Reduced form

I set

$$u=\frac{x}{2nv_t},\qquad A=2n\,\frac{C_{ox}}{C_{dep}}\,e^{V_{off}/(nv_t)} .$$

Since $e^{-(x-2V_{off})/(2nv_t)}=e^{-u}e^{V_{off}/(nv_t)}$, the function becomes

$$V_{gsteff}=2nv_t\,\frac{\ln(1+e^u)}{1+Ae^{-u}},\qquad A>0 .$$

The whole shape is now governed by the single number $A$.

## Above threshold

For $u>0$ I take $e^u$ out of the logarithm, $\ln(1+e^u)=u+\ln(1+e^{-u})$, and subtract $x=2nv_tu$:

$$V_{gsteff}-x=2nv_t\,\frac{\ln(1+e^{-u})-Au\,e^{-u}}{1+Ae^{-u}} .$$

Both terms in the numerator are non-negative, so the magnitude of their difference is at most the larger one. With $\ln(1+e^{-u})\le e^{-u}$ and a denominator above 1,

$$|V_{gsteff}-x|\le 2nv_t\,e^{-u}\max(1,Au)\;\longrightarrow\;0\qquad(u\to\infty).$$

This proves

$$\boxed{V_{gsteff}\to x=V_{gs}-V_{th}\quad\text{above threshold}}$$

in the strong sense that the difference itself vanishes, as well as the ratio tending to 1.

The sign of the error follows too. For $u\ge1/A$ I have $\ln(1+e^{-u})<e^{-u}\le Au\,e^{-u}$, so $V_{gsteff}$ lies below $x$. The leading error is $2nv_t(1-Au)e^{-u}$.

## Below threshold

For $u\to-\infty$ both $e^u$ and $1/(Ae^{-u})=e^u/A$ become small. I factor the function accordingly:

$$V_{gsteff}=\frac{2nv_t}{A}\,e^{2u}\cdot a\cdot b,\qquad
a=\frac{\ln(1+e^u)}{e^u},\qquad b=\frac{1}{1+e^u/A} .$$

From $y-y^2/2\le\ln(1+y)\le y$ for $y\ge0$ I get $1-e^u/2\le a\le1$. From $1/(1+y)\ge1-y$ I get $1-e^u/A\le b\le1$. Writing $1-ab=(1-a)+a(1-b)$ then gives

$$0\le 1-ab\le e^u\left(\frac12+\frac1A\right)\longrightarrow0 .$$

The prefactor is the asymptote. Putting $A$ and $u$ back, the factor $2n$ cancels:

$$\frac{2nv_t}{A}e^{2u}=\frac{2nv_t}{2n\,(C_{ox}/C_{dep})}\,e^{-V_{off}/(nv_t)}\,e^{x/(nv_t)} ,$$

$$\boxed{V_{gsteff}\to\frac{C_{dep}}{C_{ox}}\,v_t\,\exp\!\left(\frac{V_{gs}-V_{th}-V_{off}}{nv_t}\right)\quad\text{below threshold}}$$

Here the arrow means that the ratio of the two sides tends to 1. The numerator supplies one factor $e^{u}$ and the denominator another; together they turn the $2nv_t$ of the definition into $nv_t$. For $V_{off}=0$ the result is the weak-inversion $Q/C_{ox}$ found above. A non-zero $V_{off}$ shifts that exponential along the gate-voltage axis.

## Swing

I define the swing as $S=dV_{gs}/d\log_{10}V_{gsteff}$. An asymptote may not be differentiated without proof, so I differentiate the full function:

$$\frac{d\ln V_{gsteff}}{du}=s_1+s_2,\qquad
s_1=\frac{e^u}{(1+e^u)\ln(1+e^u)},\qquad
s_2=\frac{Ae^{-u}}{1+Ae^{-u}} .$$

As $u\to-\infty$ both terms tend to 1, so the sum tends to 2. With $du/dx=1/(2nv_t)$,

$$\frac{d\ln V_{gsteff}}{dx}\to\frac{2}{2nv_t}=\frac1{nv_t},\qquad
\boxed{S\to nv_t\ln10} .$$

The limit is approached from above. Clearly $s_2<1$. For $s_1$ I compare $\ln(1+y)$ with $y/(1+y)$: they agree at $y=0$, and their difference has derivative $y/(1+y)^2>0$, so $s_1<1$. Hence $S>nv_t\ln10$ at every finite $x$.

If the drain current at fixed drain bias is proportional to $V_{gsteff}$ with a factor independent of the gate voltage, $S$ is also the swing of the current.

## Where the exponential starts

The bound on $1-ab$ shows that the lower asymptote needs $e^u\ll1$ and also $e^u\ll A$. The second condition places $x$ well below

$$x_A=2nv_t\ln A=2V_{off}+2nv_t\ln\!\left(2n\,\frac{C_{ox}}{C_{dep}}\right).$$

This matters for a cold device. With $V_{off}<0$ and $n$ and $C_{ox}/C_{dep}$ held fixed, $A$ falls exponentially in $1/T$, and $x_A$ tends to $2V_{off}$ as $T\to0$. If $A\ll1$, a window $A\ll e^u\ll1$ opens. In it $s_1\approx1$ and $s_2\approx0$, so the swing there is close to $2nv_t\ln10$, twice the limiting value. A negative $V_{off}$ kept fixed on cooling therefore pushes the correct swing to gate voltages further below threshold, measured in units of $2nv_t$.

## Numerical illustration: bulk silicon nMOS at 77 K

For silicon I use the static dielectric constant 11.7 (compiled value, Ioffe Institute, for 300 K) and assume that it holds at 77 K. The rest is a model device with these assumed parameters:

- doping $N=$ 2 × 10¹⁷ cm$^{-3}$ and $\phi_s=$ 1 V;
- a gate dielectric of relative permittivity 4 and thickness 4 nm;
- $V_{off}=$ −0.02 V.

The formulas above give

| Quantity | Value |
|---|---|
| $v_t$ | 6.64 mV |
| $C_{ox}/C_{dep}$ | 6.87 |
| $n$ | 1.15 |
| $2nv_t$ | 15.2 mV |
| $A$ | 1.13 |

**Above threshold,** at $x=$ 0.1 V, the full function gives $V_{gsteff}=$ 99.864 mV. It lies below $x$ by 0.136 mV, and the leading error term predicts 0.136 mV.

**Below threshold,** at $x=$ −0.1 V, the full function gives 2.587 × 10⁻⁸ V and the exponential asymptote 2.592 × 10⁻⁸ V. The relative shortfall is 0.0019, within the bound $e^u(1/2+1/A)=$ 0.0019.

**Swing.** Between $x=$ −0.12 V and $x=$ −0.1 V the full function has a mean swing of 17.511 mV per decade. The limit is

$$S=nv_t\ln10,$$

which for this model device at 77 K equals 17.502 mV per decade.